# Debye Length and Charge Neutrality of Dopant Gradients in Hot Silicon: test program

```python
"""
Result under test: silicon at 1273 K with n_i = 1e19 cm^-3 and eps_r = 11.7 has
the intrinsic Debye length L_D = sqrt(eps kT / (2 q^2 n_i)), near 1.9 nm, and a
dopant profile with e-folding length ell = 20 nm is neutral to about
(L_D/ell)^2, i.e. about one per cent.
Symbols: u = q psi/kT (reduced potential), n = n_i exp(u), p = n_i exp(-u),
N = donors minus acceptors, s = N/(2 n_i), u0 = asinh(s) (neutral potential),
w = u - u0, r = (L_D/ell)^2, h = field factor in the donor flux -D h dN/dx.
The Poisson solver uses eps, kT, q and n_i only; L_D never enters it.
Lengths on the grid are in nm, densities in m^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar = const.e, const.k, const.hbar
T = 1273.0
eps_r = 11.7
n_i = 1e25
N_peak = 5e25
eps = eps_r * const.epsilon_0
VT = kB * T / q
nm = 1e-9
step = 0.05                      # grid spacing in nm

L_D = np.sqrt(eps * kB * T / (2 * q**2 * n_i)) / nm
L_one = np.sqrt(eps * kB * T / (q**2 * n_i)) / nm


def grid(half_width):
    m = int(round(half_width / step))
    return step * np.arange(-m, m + 1)


def solve_poisson(N):
    """Newton solution of eps VT u'' = q (n - p - N), zero field at both ends."""
    c = eps * VT / (q * n_i * (step * nm)**2)
    u = np.arcsinh(N / (2 * n_i))
    for _ in range(60):
        lap = np.empty_like(u)
        lap[1:-1] = u[2:] - 2 * u[1:-1] + u[:-2]
        lap[0] = 2 * (u[1] - u[0])
        lap[-1] = 2 * (u[-2] - u[-1])
        residual = c * lap - 2 * np.sinh(u) + N / n_i
        bands = np.zeros((3, u.size))
        bands[0, 1:] = c
        bands[0, 1] = 2 * c
        bands[1] = -2 * c - 2 * np.cosh(u)
        bands[2, :-1] = c
        bands[2, -2] = 2 * c
        du = solve_banded((1, 1), bands, -residual)
        u = u + du
        if np.max(np.abs(du)) < 1e-10:
            return u
    raise RuntimeError("Poisson solver did not converge")


# Screening length measured from the decay around a weak charged sheet
def measured_decay(N_background):
    x = grid(40.0)
    N = np.full(x.size, N_background)
    N[x.size // 2] += 0.1 * 2 * n_i
    du = solve_poisson(N) - np.arcsinh(N_background / (2 * n_i))
    window = (x > 2.0) & (x < 6.0)
    return -1.0 / np.polyfit(x[window], np.log(du[window]), 1)[0]


s_peak = N_peak / (2 * n_i)
L_doped = L_D / (1 + s_peak**2)**0.25
decay_intrinsic = measured_decay(0.0)
decay_doped = measured_decay(N_peak)
assert abs(decay_intrinsic / L_D - 1) < 2e-3
assert abs(decay_doped / L_doped - 1) < 2e-3


# Smooth donor edge with an exponential tail of e-folding length ell
def edge_profile(ell):
    x = grid(12 * ell)
    N = N_peak / (1 + np.exp(x / ell))
    s = N / (2 * n_i)
    u0 = np.arcsinh(s)
    u = solve_poisson(N)
    w = u - u0
    curvature = np.gradient(np.gradient(u0, step), step)
    charge = (N - 2 * n_i * np.sinh(u)) / N
    du, dN = np.gradient(u, step), np.gradient(N, step)
    h_full = 1 + N * du / dN
    h_neutral = 1 + N / np.sqrt(N**2 + 4 * n_i**2)
    core = np.abs(x) <= 6 * ell
    wide = np.abs(x) <= 8 * ell
    first = L_D**2 * curvature / np.sqrt(1 + s**2)
    return {
        "w_max": np.max(np.abs(w)),
        "bound": L_D**2 * np.max(np.abs(curvature)),
        "first_gap": np.max(np.abs(w - first)[wide]),
        "charge_max": np.max(np.abs(charge[wide])),
        "charge_tail": abs(charge[np.argmin(np.abs(x - 8 * ell))]),
        "h_error": np.max(np.abs(h_full / h_neutral - 1)[core]),
        "h_mid": h_neutral[x.size // 2],
        "h_mid_full": h_full[x.size // 2],
        "field": np.max(np.abs(du)) * VT / nm / 1e8,
    }


ell = 20.0
r = (L_D / ell)**2
readings = {"e-fold": ell, "decade": ell / np.log(10),
            "10-90% width": ell / (2 * np.log(9))}
results = {name: edge_profile(value) for name, value in readings.items()}
for name, value in readings.items():
    ratio = (L_D / value)**2
    res = results[name]
    # finite distance into the tail leaves corrections of order exp(-8)
    assert abs(res["charge_tail"] / (ratio / (1 - ratio)) - 1) < 0.01
    assert res["w_max"] <= res["bound"]
main = results["e-fold"]
assert main["first_gap"] < 0.05 * main["w_max"]
assert main["charge_max"] < 1.01 * r / (1 - r)
assert main["h_error"] < r
double = edge_profile(2 * ell)
scaling = main["w_max"] / double["w_max"]
assert abs(scaling / 4 - 1) < 0.05
ell_one_percent = L_D * np.sqrt(1 + 1 / 0.01)

# Weak periodic doping with a full period of 20 nm
x = grid(40.0)
k = 2 * np.pi / ell
amplitude = 0.01
u_wave = solve_poisson(amplitude * 2 * n_i * np.cos(k * x))
wave_loss = 1 - u_wave[x.size // 2] / amplitude
wave_formula = (k * L_D)**2 / (1 + (k * L_D)**2)
assert abs(wave_loss - wave_formula) < 1e-3

# Abrupt step: the neutral picture must fail here
N_step = np.where(x < 0, N_peak, 0.0)
N_step[x.size // 2] = N_peak / 2
u_junction = solve_poisson(N_step)[x.size // 2]
u_formula = (1 - np.sqrt(1 + s_peak**2) + s_peak * np.arcsinh(s_peak)) / s_peak
assert abs(u_junction - u_formula) < 2e-3
step_charge = 1 - np.sinh(u_junction) / s_peak
assert step_charge > 0.3

# Fermi statistics at the plateau (rough density-of-states mass)
m_dos = 1.08
N_c = 2 * (m_dos * const.m_e * kB * T / (2 * np.pi * hbar**2))**1.5


def electrons(eta):
    f = lambda t: t**2 * np.exp(eta - t**2) / (1 + np.exp(eta - t**2))
    return N_c * 4 / np.sqrt(np.pi) * quad(f, 0, 8, epsabs=1e-12)[0]


n_plateau = N_peak / 2 + np.sqrt(N_peak**2 / 4 + n_i**2)
eta = brentq(lambda e: electrons(e) / n_plateau - 1, -8, 3)
slope = (electrons(eta + 1e-3) - electrons(eta - 1e-3)) / 2e-3
degeneracy = n_plateau / slope
assert abs(degeneracy - (1 + n_plateau / N_c / 2**1.5)) < 0.01

# Quantum nonlocality of the static response at wavenumber 1/ell (rough mass)
m_light = 0.26
kick = hbar / (ell * nm * np.sqrt(m_light * const.m_e * kB * T))


def response_integrand(v):
    lower = np.exp(-(v - kick / 2)**2 / 2)
    upper = np.exp(-(v + kick / 2)**2 / 2)
    return (lower - upper) / (v * kick)


response = 2 * quad(response_integrand, 1e-6, 12, epsabs=1e-11)[0]
quantum_loss = 1 - response / np.sqrt(2 * np.pi)
assert abs(quantum_loss / (kick**2 / 12) - 1) < 0.02

# Granularity, time scales and parameter sensitivity
in_sphere = 4 * np.pi / 3 * (L_D * nm)**3 * 2 * n_i
pair_energy = q**2 / (4 * np.pi * eps * L_D * nm) / (kB * T)
mobility_cm2, diffusivity_cm2 = 50.0, 1e-14
t_carrier = eps / (q * 2 * n_i * mobility_cm2 * 1e-4)
t_dopant = (ell * nm)**2 / (diffusivity_cm2 * 1e-4)
assert t_carrier < 1e-6 * t_dopant
L_alternative = L_D * np.sqrt(13.0 / eps_r / 0.8)

print(f"temperature: {T:.0f} K")
print(f"intrinsic density n_i: {n_i / 1e6:.2e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"thermal energy kT: {VT:.4f} eV")
print(f"Debye length L_D, both carriers: {L_D:.3f} nm = {L_D * nm:.3e} m")
print(f"length if one carrier screens: {L_one:.3f} nm")
print(f"decay length from Poisson, intrinsic: {decay_intrinsic:.3f} nm")
print(f"donor plateau N_p: {N_peak / 1e6:.2e} cm^-3")
print(f"s = N_p/(2 n_i): {s_peak:.2f}")
print(f"screening length at plateau, formula: {L_doped:.3f} nm")
print(f"decay length from Poisson, plateau: {decay_doped:.3f} nm")
print(f"e-folding length ell: {ell:.1f} nm")
print(f"ell/L_D: {ell / L_D:.2f}")
print(f"r = (L_D/ell)^2: {100 * r:.3f} %")
print(f"tail charge r/(1-r): {100 * r / (1 - r):.3f} %")
print(f"ell for 1 % tail charge: {ell_one_percent:.2f} nm")
print(f"bound on potential error: {1e3 * VT * main['bound']:.3f} mV")
print(f"potential error ratio, ell 20 to 40 nm: {scaling:.3f}")
print(f"peak built-in field: {main['field']:.4f} MV/cm")
print(f"h at mid-edge, neutral: {main['h_mid']:.4f}")
print(f"h at mid-edge, full Poisson: {main['h_mid_full']:.4f}")
for name, value in readings.items():
    res = results[name]
    print(f"20 nm read as {name}: ell = {value:.2f} nm")
    print(f"  largest charge/dopant charge in wide window: {100 * res['charge_max']:.2f} %")
    print(f"  largest potential error: {1e3 * VT * res['w_max']:.3f} mV")
    print(f"  largest error of h in core window: {100 * res['h_error']:.2f} %")
print(f"20 nm as full period, charge fraction: {100 * wave_loss:.1f} %")
print(f"abrupt step, potential u_j from Poisson: {u_junction:.4f}")
print(f"abrupt step, potential u_j from formula: {u_formula:.4f}")
print(f"abrupt step, charge/dopant charge: {100 * step_charge:.1f} %")
print(f"rough density-of-states mass: {m_dos:.2f} m_e")
print(f"electron density at plateau: {n_plateau / 1e6:.2e} cm^-3")
print(f"band density N_c: {N_c / 1e6:.2e} cm^-3")
print(f"degeneracy factor n/(dn/deta): {degeneracy:.3f}")
print(f"rough conductivity mass: {m_light:.2f} m_e")
print(f"quantum loss of response at 1/ell: {100 * quantum_loss:.3f} %")
print(f"carriers in a sphere of radius L_D: {in_sphere:.2f}")
print(f"pair energy at L_D over kT: {pair_energy:.2f}")
print(f"rough mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"rough dopant diffusivity: {diffusivity_cm2:.0e} cm2/s")
print(f"dielectric relaxation time: {t_carrier:.1e} s")
print(f"dopant diffusion time over ell: {t_dopant:.1e} s")
print(f"L_D for eps_r 13 and n_i 20 % lower: {L_alternative:.2f} nm")
print("checks complete")
```

It prints:

```
temperature: 1273 K
intrinsic density n_i: 1.00e+19 cm^-3
relative permittivity: 11.7
thermal energy kT: 0.1097 eV
Debye length L_D, both carriers: 1.883 nm = 1.883e-09 m
length if one carrier screens: 2.663 nm
decay length from Poisson, intrinsic: 1.883 nm
donor plateau N_p: 5.00e+19 cm^-3
s = N_p/(2 n_i): 2.50
screening length at plateau, formula: 1.148 nm
decay length from Poisson, plateau: 1.148 nm
e-folding length ell: 20.0 nm
ell/L_D: 10.62
r = (L_D/ell)^2: 0.887 %
tail charge r/(1-r): 0.895 %
ell for 1 % tail charge: 18.93 nm
bound on potential error: 0.173 mV
potential error ratio, ell 20 to 40 nm: 3.969
peak built-in field: 0.0234 MV/cm
h at mid-edge, neutral: 1.7809
h at mid-edge, full Poisson: 1.7796
20 nm read as e-fold: ell = 20.00 nm
  largest charge/dopant charge in wide window: 0.89 %
  largest potential error: 0.162 mV
  largest error of h in core window: 0.16 %
20 nm read as decade: ell = 8.69 nm
  largest charge/dopant charge in wide window: 4.93 %
  largest potential error: 0.823 mV
  largest error of h in core window: 0.85 %
20 nm read as 10-90% width: ell = 4.55 nm
  largest charge/dopant charge in wide window: 20.60 %
  largest potential error: 2.699 mV
  largest error of h in core window: 3.25 %
20 nm as full period, charge fraction: 25.9 %
abrupt step, potential u_j from Poisson: 0.9702
abrupt step, potential u_j from formula: 0.9702
abrupt step, charge/dopant charge: 54.8 %
rough density-of-states mass: 1.08 m_e
electron density at plateau: 5.19e+19 cm^-3
band density N_c: 2.46e+20 cm^-3
degeneracy factor n/(dn/deta): 1.074
rough conductivity mass: 0.26 m_e
quantum loss of response at 1/ell: 0.056 %
carriers in a sphere of radius L_D: 0.56
pair energy at L_D over kT: 0.60
rough mobility: 50 cm2/Vs
rough dopant diffusivity: 1e-14 cm2/s
dielectric relaxation time: 6.5e-15 s
dopant diffusion time over ell: 4.0e+02 s
L_D for eps_r 13 and n_i 20 % lower: 2.22 nm
checks complete
```
